**Projected Sternheimer polarizability against the full band sum**

The program computes the static polarizability α per cell of a one-dimensional model insulator with two filled bands, in e nm²/V. It solves two shifted linear equations per occupied state u_v: one for φ_v, the empty-space part of x u_v, and one for the field response Δu_v. It asserts that the result equals the sum over all empty bands to a relative 1e-10; the output shows 0.005607 e nm²/V and a difference of 4e-15. It also asserts that φ_v matches a finite difference of the occupied projector, and that α does not depend on the shift s unless the projection of the right-hand sides is omitted. Total energies of long rings in a slow cosine potential, extrapolated to zero wavevector, must agree within 1e-3 and do so to 3e-6; this closeness is partly a cancellation between the extrapolation error and the nonlinear response, each about 1.5e-5. With Hartree local fields, the self-consistent Sternheimer loop and a Dyson equation built from all bands must agree within 1e-7, and both give 0.004647 e nm²/V. Further assertions cover k-mesh and basis convergence and the band edges used in the tunnelling estimate. The lattice and thermal figures are estimates printed without a test, the lattice one from rough typical oxide inputs.

## Program and output

```python
"""
Result under test: the static polarizability of a 1D model insulator from two
projected Sternheimer equations per occupied state equals the sum over all
empty bands:
  (H-e_v+s*Pv) phi_v = -i Pc (dH/dk) u_v        phi_v = Pc x u_v
  (H-e_v+s*Pv) du_v  = -F phi_v                 F = field, electron charge -1
  alpha = -(4/F) <sum_v Re<phi_v|du_v>>_k  =  4 <sum |<c|dH/dk|v>|^2/(e_c-e_v)^3>_k
Pv projects on occupied states, Pc = 1-Pv, s is a positive shift.
Units: eV, nm, V/nm, elementary charge; alpha in e nm^2/V.
"""
import numpy as np
from scipy.linalg import eigh, eigvalsh
from scipy import constants as const

H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/2m, eV nm^2
EPS0 = const.epsilon_0 / const.e * 1e-9                  # e/(V nm)
A_LAT, V1, V2 = 0.50, 3.0, 7.0       # period (nm), potential amplitudes (eV)
AREA = 0.0625                        # cross-section per chain (nm^2)
NOCC = 2                             # doubly occupied bands
FIELD_MV_CM = 5.0
FIELD = 0.1 * FIELD_MV_CM            # V/nm
NK, NCUT = 24, 10
GLAT = 2 * np.pi / A_LAT


def hamiltonian(k, ncut):
    """Plane-wave H_k, its kinetic diagonal and the diagonal of dH/dk."""
    kg = k + GLAT * np.arange(-ncut, ncut + 1)
    size = len(kg)
    kinetic = H2M * kg**2
    h = np.diag(kinetic)
    h += V1 / 2 * (np.eye(size, k=1) + np.eye(size, k=-1))
    h -= V2 / 2 * (np.eye(size, k=2) + np.eye(size, k=-2))
    return h, kinetic, 2 * H2M * kg


def mesh(nk):
    return GLAT * ((np.arange(nk) + 0.5) / nk - 0.5)


def conjugate_gradient(apply_a, rhs, precond, tol=1e-13):
    """Preconditioned CG for a positive definite Hermitian operator."""
    x = np.zeros_like(rhs)
    r = rhs.copy()
    z = precond * r
    p = z.copy()
    rz = np.vdot(r, z).real
    target = tol * np.linalg.norm(rhs)
    for iteration in range(1, 301):
        ap = apply_a(p)
        step = rz / np.vdot(p, ap).real
        x += step * p
        r -= step * ap
        if np.linalg.norm(r) < target:
            return x, iteration
        z = precond * r
        rz_new = np.vdot(r, z).real
        p = z + (rz_new / rz) * p
        rz = rz_new
    raise AssertionError("conjugate gradient did not converge")


class OccupiedK:
    """Everything known at one k: H and the occupied states, nothing else."""

    def __init__(self, k, ncut=NCUT, shift=10.0):
        self.h, self.kinetic, self.dh = hamiltonian(k, ncut)
        self.e, occ = eigh(self.h, subset_by_index=[0, NOCC - 1])
        self.occ = occ.astype(complex)
        self.shift = shift + self.e[-1] - self.e[0]
        self.precond = 1.0 / (self.kinetic + 10.0)
        self.max_iter = 0

    def pc(self, vec):
        return vec - self.occ @ (self.occ.conj().T @ vec)

    def solve(self, v, rhs):
        def apply_a(vec):
            return (self.h @ vec - self.e[v] * vec
                    + self.shift * (self.occ @ (self.occ.conj().T @ vec)))
        x, its = conjugate_gradient(apply_a, rhs, self.precond)
        self.max_iter = max(self.max_iter, its)
        return x

    def field_response(self, project=True):
        """phi_v and the contributions to alpha of each occupied band."""
        clean = self.pc if project else (lambda vec: vec)
        self.phi, parts = [], []
        for v in range(NOCC):
            phi = self.solve(v, clean(-1j * self.dh * self.occ[:, v]))
            du = self.solve(v, clean(-phi))
            self.phi.append(phi)
            parts.append(-4 * np.vdot(phi, du).real)
        return np.array(parts)


def alpha_sternheimer(nk=NK, ncut=NCUT, shift=10.0, project=True):
    points = [OccupiedK(k, ncut, shift) for k in mesh(nk)]
    total = sum(p.field_response(project).sum() for p in points) / nk
    return total, points


def sos_terms(k, ncut=NCUT):
    """Sum-over-states terms [occupied band, empty band] at one k."""
    h, _, dh = hamiltonian(k, ncut)
    e, c = eigh(h)
    velocity = c[:, NOCC:].T @ (dh[:, None] * c[:, :NOCC])
    delta = e[NOCC:, None] - e[None, :NOCC]
    return (4 * velocity**2 / delta**3).T


# ---- main comparison -------------------------------------------------------
alpha, kpoints = alpha_sternheimer()
terms = sum(sos_terms(k) for k in mesh(NK)) / NK
alpha_sos = terms.sum()
rel_sos = abs(alpha / alpha_sos - 1)
assert rel_sos < 1e-10
partial = np.cumsum(terms.sum(axis=0)) / alpha_sos

# one k point in detail
k_one = GLAT / 4
one = OccupiedK(k_one)
one_parts = one.field_response()
one_sos = sos_terms(k_one).sum(axis=1)
assert np.allclose(one_parts, one_sos, rtol=1e-10, atol=0)
lengths = [np.linalg.norm(p) for p in one.phi]

# projected position from the definition: derivative of the occupied projector
dk = 1e-3
proj = [OccupiedK(k_one + s * dk).occ for s in (1, -1)]
dproj = (proj[0] @ proj[0].conj().T - proj[1] @ proj[1].conj().T) / (2 * dk)
fd_err = max(np.linalg.norm(1j * dproj @ one.occ[:, v] - one.phi[v])
             / lengths[v] for v in range(NOCC))
assert fd_err < 1e-6

# the shift makes the operator positive definite; without it, it is indefinite
all_e = eigvalsh(one.h)
bare = one.h - one.e[-1] * np.eye(len(one.h))
shifted = bare + one.shift * (one.occ @ one.occ.conj().T).real
low_bare, low_shifted = eigvalsh(bare)[0], eigvalsh(shifted)[0]
assert low_bare < -0.1 and low_shifted > 0
assert abs(low_shifted - (all_e[NOCC] - all_e[NOCC - 1])) < 1e-9

# shift independence holds only with a projected right side
alpha_s30 = alpha_sternheimer(shift=30.0)[0]
assert abs(alpha_s30 / alpha - 1) < 1e-10
bad10 = alpha_sternheimer(shift=10.0, project=False)[0]
bad30 = alpha_sternheimer(shift=30.0, project=False)[0]
assert abs(bad10 / alpha - 1) > 1e-3 and abs(bad10 / bad30 - 1) > 1e-3

# k mesh and basis convergence
alpha_fine = alpha_sternheimer(nk=36, ncut=14)[0]
rel_fine = abs(alpha_fine / alpha - 1)
assert rel_fine < 1e-8


# ---- independent road: total energy of long rings in a slow potential -------
def ring_alpha(cells, amplitudes):
    """Apparent alpha from energies; potential energy (F/q) cos(qx)."""
    q = GLAT / cells
    jmax = 6 * cells + cells // 2
    j = np.arange(-jmax, jmax + 1)
    size = len(j)
    base = np.diag(H2M * (q * j)**2)
    base += V1 / 2 * (np.eye(size, k=cells) + np.eye(size, k=-cells))
    base -= V2 / 2 * (np.eye(size, k=2 * cells) + np.eye(size, k=-2 * cells))
    slow = (np.eye(size, k=1) + np.eye(size, k=-1)) / 2

    def energy(f):
        levels = eigvalsh(base + f / q * slow,
                          subset_by_index=[0, NOCC * cells - 1])
        return 2 * levels.sum()
    e0 = energy(0.0)
    return [-4 * (energy(f) - e0) / (cells * f**2) for f in amplitudes]


ring20, ring20_strong = ring_alpha(20, [0.1, FIELD])
ring40 = ring_alpha(40, [0.1])[0]
ring_limit = (4 * ring40 - ring20) / 3
# tolerance: the extrapolation leaves terms of fourth order in q
assert abs(ring_limit / alpha - 1) < 1e-3
assert abs(ring40 / alpha - 1) < abs(ring20 / alpha - 1)
# energies in a cosine field carry 3/8 of the uniform-field cubic response
nonlinear = ring20_strong / ring20 - 1

# ---- neglected effect: Hartree local fields --------------------------------
NGRID = 48
xgrid = A_LAT * np.arange(NGRID) / NGRID
to_grid = np.exp(1j * np.outer(xgrid, GLAT * np.arange(-NCUT, NCUT + 1)))
g_fft = GLAT * np.fft.fftfreq(NGRID, 1.0 / NGRID)
coulomb = np.zeros(NGRID)
coulomb[1:] = 1 / (EPS0 * AREA * g_fft[1:]**2)


def hartree(density):
    return np.fft.ifft(coulomb * np.fft.fft(density)).real


def sternheimer_density(potential):
    """Density response and alpha for unit field plus a periodic potential."""
    density, dipole = np.zeros(NGRID), 0.0
    for p in kpoints:
        for v in range(NOCC):
            u_grid = to_grid @ p.occ[:, v]
            vu = to_grid.conj().T @ (potential * u_grid) / NGRID
            du = p.solve(v, -p.pc(p.phi[v] + vu))
            density += 4 / (A_LAT * NK) * (u_grid.conj() * (to_grid @ du)).real
            dipole -= 4 / NK * np.vdot(p.phi[v], du).real
    return density, dipole


pot = np.zeros(NGRID)
for scf_iter in range(1, 121):
    dens, alpha_lf = sternheimer_density(pot)
    change = hartree(dens) - pot
    if np.linalg.norm(change) < 1e-9 * np.linalg.norm(hartree(dens)):
        break
    pot = pot + 0.3 * change
else:
    raise AssertionError("local-field loop did not converge")

# the same from all bands and a Dyson equation
chi0, dens0 = np.zeros((NGRID, NGRID)), np.zeros(NGRID)
for k in mesh(NK):
    h, _, dh = hamiltonian(k, NCUT)
    e, c = eigh(h)
    u = to_grid @ c
    for v in range(NOCC):
        delta = e[NOCC:] - e[v]
        x_cv = -1j * (c[:, NOCC:].T @ (dh * c[:, v])) / delta
        pair = u[:, v].conj()[:, None] * u[:, NOCC:]
        chi0 -= 4 / (A_LAT * NK * NGRID) * ((pair / delta) @ pair.conj().T).real
        dens0 -= 4 / (A_LAT * NK) * (pair @ (x_cv / delta)).real
kernel = np.array([hartree(row) for row in np.eye(NGRID)]).T
dens_dyson = np.linalg.solve(np.eye(NGRID) - chi0 @ kernel, dens0)
alpha_lf_sos = alpha_sos - A_LAT * np.mean((kernel @ dens_dyson) * dens0)
assert abs(alpha_lf / alpha_lf_sos - 1) < 1e-7

# ---- gap and interband tunnelling ------------------------------------------
e_gamma = eigvalsh(hamiltonian(0.0, NCUT)[0])
top, bottom = e_gamma[NOCC - 1], e_gamma[NOCC]
gap = bottom - top
bands = np.array([eigvalsh(hamiltonian(k, NCUT)[0]) for k in mesh(NK)])
assert bands[:, NOCC - 1].max() < top and bands[:, NOCC].min() > bottom
assert 4 < gap < 8


def half_trace(energies, slabs=2000):
    """Half trace of the one-cell transfer matrix; equals cos(ka)."""
    d = A_LAT / slabs
    m = np.tile(np.eye(2, dtype=complex), (len(energies), 1, 1))
    for x in (np.arange(slabs) + 0.5) * d:
        v = V1 * np.cos(GLAT * x) - V2 * np.cos(2 * GLAT * x)
        w = np.sqrt((energies - v) / H2M + 0j)
        cs, sn = np.cos(w * d), np.sin(w * d)
        slab = np.array([[cs, sn / w], [-w * sn, cs]]).transpose(2, 0, 1)
        m = slab @ m
    return (m[:, 0, 0] + m[:, 1, 1]).real / 2


assert np.allclose(half_trace(np.array([top, bottom])), 1, atol=1e-3)
nodes, weights = np.polynomial.legendre.leggauss(24)
theta = np.pi / 2 * (nodes + 1)
e_in_gap = (top + bottom) / 2 - gap / 2 * np.cos(theta)
kappa = np.arccosh(np.maximum(half_trace(e_in_gap), 1.0)) / A_LAT
kappa_area = np.sum(weights * np.pi / 2 * gap / 2 * np.sin(theta) * kappa)
log_t = -2 * kappa_area / FIELD / np.log(10)
bloch_rate = FIELD * A_LAT * const.e / const.h
log_rate = log_t + np.log10(bloch_rate)

# ---- lattice and temperature, rough typical oxide inputs -------------------
Z_BORN, F_MODE_THZ, M_CATION, M_ANIONS, TEMP = 5.0, 8.0, 178.0, 32.0, 400.0
mu = M_CATION * M_ANIONS / (M_CATION + M_ANIONS)
volume = A_LAT * AREA
eps_ion = ((Z_BORN * const.e)**2 / (const.epsilon_0 * volume * 1e-27
           * mu * const.atomic_mass * (2 * np.pi * F_MODE_THZ * 1e12)**2))
log_thermal = -gap * const.e / (2 * const.k * TEMP) / np.log(10)

eps_el = 1 + alpha / (EPS0 * volume)
eps_lf = 1 + alpha_lf / (EPS0 * volume)
polarization = alpha * FIELD / volume * const.e * 1e20   # uC/cm^2

print(f"period a = {A_LAT:.2f} nm, chain area A = {AREA:.4f} nm^2")
print(f"V1 = {V1:.1f} eV, V2 = {V2:.1f} eV, filled bands = {NOCC}")
print(f"k points = {NK}, plane waves = {2 * NCUT + 1}")
print(f"hbar^2/2m = {H2M:.6f} eV nm^2, eps0 = {EPS0:.6f} e/(V nm)")
print(f"valence top = {top:.4f} eV, conduction bottom = {bottom:.4f} eV")
print(f"gap (at k = 0) = {gap:.4f} eV")
print(f"--- one k point, k = {k_one:.4f} 1/nm")
print("lowest four energies (eV):", " ".join(f"{e:.4f}" for e in all_e[:4]))
print("norm of Pc x u, bands 1, 2 (nm):",
      " ".join(f"{x:.6f}" for x in lengths))
print("alpha parts, Sternheimer (e nm^2/V):",
      " ".join(f"{x:.10f}" for x in one_parts))
print("alpha parts, band sum (e nm^2/V):",
      " ".join(f"{x:.10f}" for x in one_sos))
print(f"projector-derivative check, rel. error = {fd_err:.1e}")
print(f"shift s at this k = {one.shift:.4f} eV")
print(f"lowest eigenvalue, band 2, no shift = {low_bare:.4f} eV")
print(f"lowest eigenvalue, band 2, shifted = {low_shifted:.4f} eV")
print("--- whole zone")
print(f"alpha, Sternheimer = {alpha:.12f} e nm^2/V")
print(f"alpha, all bands   = {alpha_sos:.12f} e nm^2/V")
print(f"relative difference = {rel_sos:.1e}")
print(f"alpha in SI = {alpha * const.e * 1e-18:.4e} C m^2/V")
print(f"most CG steps in any solve = {max(p.max_iter for p in kpoints)}")
for n in (1, 2, 3, 4):
    print(f"band sum with {n} empty band(s) / full = {partial[n - 1]:.8f}")
print(f"finer mesh and basis, rel. change = {rel_fine:.1e}")
print(f"unprojected, base shift 10 eV: alpha = {bad10:.6f} e nm^2/V")
print(f"unprojected, base shift 30 eV: alpha = {bad30:.6f} e nm^2/V")
print(f"ring of 20 cells: alpha = {ring20:.8f} e nm^2/V")
print(f"ring of 40 cells: alpha = {ring40:.8f} e nm^2/V")
print(f"ring limit q -> 0: alpha = {ring_limit:.8f} e nm^2/V")
print(f"ring limit / Sternheimer - 1 = {ring_limit / alpha - 1:.1e}")
print(f"electronic dielectric constant = {eps_el:.4f}")
print(f"field = {FIELD_MV_CM:.1f} MV/cm")
print(f"polarization at this field = {polarization:.4f} uC/cm^2")
print("--- neglected effects")
print(f"alpha with local fields, Sternheimer = {alpha_lf:.8f} e nm^2/V")
print(f"alpha with local fields, all bands = {alpha_lf_sos:.8f} e nm^2/V")
print(f"local-field loop iterations = {scf_iter}")
print(f"dielectric constant with local fields = {eps_lf:.4f}")
print(f"rough Born charge = {Z_BORN:.0f} e, mode = {F_MODE_THZ:.0f} THz")
print(f"rough reduced mass = {mu:.1f} u")
print(f"lattice part of dielectric constant, rough = {eps_ion:.0f}")
print(f"nonlinear change of ring energy alpha, cosine field = {nonlinear:.1e}")
print(f"integral of kappa over the gap = {kappa_area:.3f} eV/nm")
print(f"log10 tunnelling probability per attempt = {log_t:.1f}")
print(f"attempt rate e F a / h = {bloch_rate:.2e} 1/s")
print(f"log10 of tunnelling rate in 1/s = {log_rate:.1f}")
print(f"log10 exp(-gap/2kT) at {TEMP:.0f} K = {log_thermal:.1f}")
print("ALL CHECKS PASSED")
```

It prints:

```
period a = 0.50 nm, chain area A = 0.0625 nm^2
V1 = 3.0 eV, V2 = 7.0 eV, filled bands = 2
k points = 24, plane waves = 21
hbar^2/2m = 0.038100 eV nm^2, eps0 = 0.055263 e/(V nm)
valence top = 3.4915 eV, conduction bottom = 9.0665 eV
gap (at k = 0) = 5.5749 eV
--- one k point, k = 3.1416 1/nm
lowest four energies (eV): -2.1475 2.8640 10.6292 18.9456
norm of Pc x u, bands 1, 2 (nm): 0.038674 0.071041
alpha parts, Sternheimer (e nm^2/V): 0.0004412408 0.0025613755
alpha parts, band sum (e nm^2/V): 0.0004412408 0.0025613755
projector-derivative check, rel. error = 2.9e-08
shift s at this k = 15.0115 eV
lowest eigenvalue, band 2, no shift = -5.0115 eV
lowest eigenvalue, band 2, shifted = 7.7652 eV
--- whole zone
alpha, Sternheimer = 0.005607036758 e nm^2/V
alpha, all bands   = 0.005607036758 e nm^2/V
relative difference = 4.2e-15
alpha in SI = 8.9835e-40 C m^2/V
most CG steps in any solve = 13
band sum with 1 empty band(s) / full = 0.98259638
band sum with 2 empty band(s) / full = 0.99881968
band sum with 3 empty band(s) / full = 0.99981580
band sum with 4 empty band(s) / full = 0.99999144
finer mesh and basis, rel. change = 9.5e-15
unprojected, base shift 10 eV: alpha = 0.006005 e nm^2/V
unprojected, base shift 30 eV: alpha = 0.005627 e nm^2/V
ring of 20 cells: alpha = 0.00556346 e nm^2/V
ring of 40 cells: alpha = 0.00559613 e nm^2/V
ring limit q -> 0: alpha = 0.00560702 e nm^2/V
ring limit / Sternheimer - 1 = -3.2e-06
electronic dielectric constant = 4.2467
field = 5.0 MV/cm
polarization at this field = 1.4374 uC/cm^2
--- neglected effects
alpha with local fields, Sternheimer = 0.00464692 e nm^2/V
alpha with local fields, all bands = 0.00464692 e nm^2/V
local-field loop iterations = 49
dielectric constant with local fields = 3.6908
rough Born charge = 5 e, mode = 8 THz
rough reduced mass = 27.1 u
lattice part of dielectric constant, rough = 20
nonlinear change of ring energy alpha, cosine field = 3.1e-04
integral of kappa over the gap = 13.856 eV/nm
log10 tunnelling probability per attempt = -24.1
attempt rate e F a / h = 6.04e+13 1/s
log10 of tunnelling rate in 1/s = -10.3
log10 exp(-gap/2kT) at 400 K = -35.1
ALL CHECKS PASSED
```
